Erosion bound for surface reconstruction from a dilated image

Premises and conventions

Heights are measured upward from the sample. The lateral position of the tip apex is x and that of a surface point is y; both range over the whole plane.

P1. The sample is rigid and fills the region z ≤ S(y). The height S is bounded and upper semicontinuous, so that at a vertical step it takes the upper value. Any function with these two properties is called a surface.

P2. The tip is rigid and moves without rotating. At lateral offset u from the apex, its lower boundary lies a height t(u) above the apex. The function t is known and continuous, with t(0) = 0, t(u) ≥ 0, and t(u) → ∞ as |u| → ∞.

P3. The image I(x) is the lowest apex height at which the tip does not penetrate the sample. It is known at every x, without noise.

With the apex at height h above x, the tip boundary over y is at h + t(y − x). Non-penetration requires h + t(y − x) ≥ S(y) for all y. The lowest such h is the dilation of S by the tip:

I(x) = sup over y of [S(y) − t(y − x)].  (1)

The erosion of the image by the same tip is defined as

E(y) = inf over x of [I(x) + t(y − x)].  (2)

It is the lower envelope of the tip boundaries at all their recorded positions. The argument y − x is the same in both equations, and no symmetry of the tip is assumed. The vertical gap between the tip placed at x and the surface at y is

g(x, y) = I(x) + t(y − x) − S(y).  (3)

A point y is called touched if g(x, y) = 0 for some x.

Statement

(a) At every point, S ≤ E ≤ I.

(b) E is itself a surface with image I, and every surface with image I lies at or below it. Thus E is the least upper bound of all surfaces compatible with the image: no lower ceiling on S follows from I and t.

(c) E(y) = S(y) if and only if y is touched.

(d) If, for some x, the equation E(y) = I(x) + t(y − x) has a single solution y, then S(y) = E(y) at that point. This criterion uses the image and the tip shape, without knowledge of S.

Proof

Step 1. The extrema are attained. Choosing y = x in (1) gives I(x) ≥ S(x), and t ≥ 0 gives I(x) ≤ sup S. Hence I is bounded. For fixed x, the bracket in (1) is upper semicontinuous in y and tends to −∞ at large |y|. By the Weierstrass extreme value theorem for semicontinuous functions, it has a maximum. Every tip position therefore touches at least one point.

As a supremum of continuous functions of x, the image is lower semicontinuous. For fixed y, the bracket in (2) is then lower semicontinuous in x and tends to +∞ at large |x|. By the same theorem it has a minimum.

Step 2. The two inequalities. Equation (1) implies, for every pair x and y,

S(y) ≤ I(x) + t(y − x).  (4)

The left side does not depend on x, so it does not exceed the infimum of the right side over x. This is S(y) ≤ E(y). Choosing x = y in (2) and using t(0) = 0 gives E(y) ≤ I(y). This proves (a).

Step 3. The erosion reproduces the image. E is bounded by (a). It is upper semicontinuous because it is an infimum of continuous functions of y. It is therefore a surface; call its image I′. Equation (2) implies

E(y) − t(y − x) ≤ I(x)

for every pair, and the supremum over y gives I′ ≤ I. Conversely, replacing S in (1) by the function E ≥ S cannot lower the supremum, so I′ ≥ I. Hence I′ = I.

Step 4. The bound is the least one. Let F be any surface with image I. Step 2 applies with F in place of S, and E is unchanged because it is built from I and t. Thus F ≤ E. Now let U be any function that lies at or above all surfaces with image I. By Step 3, E is one of those surfaces, so U ≥ E. This proves (b).

Step 5. Equality at touched points. Subtracting S(y) from (2) and using Step 1 gives

E(y) − S(y) = min over x of g(x, y).  (5)

The reconstruction error at y is the smallest vertical gap that occurred there during the scan. By (4), g ≥ 0, so the minimum vanishes if and only if some tip position has g = 0. This proves (c).

Step 6. Recognising a touched point. Fix x. By Step 1 there is a point y* with g(x, y*) = 0. Then (a) and (2) give

I(x) + t(y* − x) = S(y*) ≤ E(y*) ≤ I(x) + t(y* − x).

The two ends agree, so all members are equal. Thus y* solves the equation in (d), and S(y*) = E(y*). If that equation has a single solution, the solution is y*. This proves (d).

A conical tip in a rectangular trench

Let the tip be a cone of half-angle θ, measured from its vertical axis, ending in a spherical cap of radius R that joins the cone tangentially. At radius r the cap has slope r/√(R² − r²). This equals the cone slope k = cot θ at r₀ = R cos θ, where the cap height is R(1 − sin θ). Matching the heights at r₀ gives

t(u) = R − √(R² − u²) for |u| ≤ r₀,
t(u) = k|u| − b for |u| ≥ r₀, with b = R(1/sin θ − 1).  (6)

Let the trench be straight and infinitely long, with width w = 2a and depth H. Since t increases with distance from the axis, an offset along the trench lowers the bracket in (1) and raises that in (2). Both extrema therefore lie in the cross-section, and x, y and u are from here on signed coordinates across the trench. On this line t is even, and it is convex because its slope never decreases. The surface is

S(y) = −H for |y| < a, S(y) = 0 for |y| ≥ a.

Image. For |x| ≥ a the apex rests on the top face, and I = 0. For |x| < a, the best floor point in (1) is y = x, which contributes −H. The best point of the top face is the nearer edge, which contributes −t(a − |x|). The image is the larger of the two. Define the apparent depth d, a radius c ≥ 0 and a half-width m by

d = min(H, t(a)), t(c) = d, m = a − c.

Then

I(x) = −d for |x| ≤ m,
I(x) = −t(a − |x|) for m ≤ |x| ≤ a.  (7)

Erosion. For |y| ≥ a, S and I both vanish, so E = 0 by (a). For |y| ≤ m, the relations I ≥ −d and t ≥ 0 give E ≥ −d, and x = y attains this value. For m < y ≤ a, the bracket in (2) is examined in three ranges of x.

For x ≤ m, we have I(x) ≥ −d and t(y − x) ≥ t(y − m). The bracket is at least t(y − m) − d.

For m ≤ x ≤ a, the bracket equals −[t(a − x) − t(y − x)]. The increment of a convex function over an interval of fixed length does not grow when the interval moves to the left. Hence t(a − x) − t(y − x) ≤ t(a − m) − t(y − m), and t(a − m) = d. The bracket is again at least t(y − m) − d, with equality at x = m.

For x ≥ a, the bracket is non-negative, whereas t(y − m) − d ≤ 0 because y − m ≤ c.

The minimum is thus attained at x = m. With the mirror symmetry of the trench,

E(y) = −d for |y| ≤ m,
E(y) = t(|y| − m) − d for m ≤ |y| ≤ a.  (8)

For H ≤ t(a), the floor strip |y| ≤ m is touched and recovered. If H ≥ t(r₀), equation (6) turns this condition into a minimum width:

w ≥ w₀ = 2(H + b) tan θ.  (9)

Narrow trench. For H > t(a), the tip stops on both edges, with m = 0 and d = t(a). Inside the opening,

I(y) = −t(a − |y|), E(y) = t(y) − d.  (10)

The erosion is a copy of the end of the tip. Neither function contains H, so all trenches deeper than d give the same image. The correction I − E = d − t(y) − t(a − y) on 0 ≤ y ≤ a is concave and symmetric about a/2, so it is greatest there. For a/2 ≥ r₀ its greatest value is

(ka − b) − 2(ka/2 − b) = b.  (11)

For a sharp cone, R = 0 and b = 0, so erosion leaves this image unchanged.

The cross-sectional areas below the top face follow by integrating −S, −E and −I over the opening:

A(S) = 2aH, A(E) = 2(ad − J), A(I) = 2J,  (12)

where J is the integral of t from 0 to a. For a ≥ r₀, integrating the two parts of (6), with θ in radians, gives

J = Rr₀ − ½[Rr₀ sin θ + R²(π/2 − θ)] + ½k(a² − r₀²) − b(a − r₀).

By (a), A(I) ≤ A(E) ≤ A(S).

Numerical illustration

A silicon trench, treated as rigid, has width w = 30 nm and depth H = 60 nm. The model tip has an assumed apex radius R = 5 nm and an assumed half-angle θ = 15°. The results below belong to this model.

Equation (6) gives k = 3.73, r₀ = 4.83 nm, b = 14.3 nm and t(a) = 41.7 nm. Since t(a) is less than H, the floor is not touched and (10) applies. By (9), this tip would need a width of at least 39.8 nm to reach a floor at this depth. The profiles, with all entries in nm, are:

Distance from centre | S | E | I
0 | −60.0 | −41.7 | −41.7
3.75 | −60.0 | −40.0 | −27.7
7.50 | −60.0 | −28.0 | −13.7
11.25 | −60.0 | −14.0 | −1.7
15.00 | 0 | 0 | 0

Here a/2 exceeds r₀, so by (11) erosion lowers the image by up to 14.3 nm. It raises the apparent cross-section from A(I) = 471 nm² to A(E) = 779 nm², against the true A(S) = 1800 nm².

The top face and both edges are touched, and E equals S there. At the trench centre E lies 18.3 nm above the floor, which by (5) is the closest vertical approach of the tip to that point. The image establishes a central depth of at least 41.7 nm and a cross-section of at least 779 nm². By (b), neither bound can be raised using this image and this tip shape.